# Half-zone folded transverse acoustic mode of 4H-SiC from a bilayer chain: test program

```python
"""Folded transverse acoustic (TA) modes of 4H-SiC from a chain of bilayers.

Result under test: equal nearest-neighbour springs K1 between rigid bilayers
give a half-zone mode at edge/sqrt(2). Alternating springs K1(1+d), K1(1-d)
split it, but the squares of the doublet still sum to edge^2. Second-neighbour
springs K2 = k*K1 raise the doublet and leave the edge mode unchanged.
Symbols: edge = zone-edge wavenumber, c0 = bilayer spacing, phase = q*c0.
Every chain is diagonalized from its springs; closed forms check the main results.
"""
import numpy as np
from scipy.constants import c, atomic_mass, pi

# Line positions posed by the problem, cm^-1
edge, low_obs, high_obs = 266.0, 196.0, 204.0
# Rough typical material and measurement values
c0, a_lat = 0.252e-9, 0.308e-9
c44, optical = 160e9, 796.0
index, laser = 2.7, 532e-9
m_si, m_c = 28.086 * atomic_mass, 12.011 * atomic_mass
mass = m_si + m_c
to_rad = 2 * pi * c * 100  # cm^-1 to rad/s


def modes(masses, near, second=None, phase=0.0):
    """Wavenumbers in cm^-1; phase is the Bloch phase per chain site."""
    n = len(masses)
    force = np.zeros((n, n), complex)
    for step, springs in ((1, near), (2, second)):
        if springs is None:
            continue
        for i, spring in enumerate(springs):
            j = (i + step) % n
            force[i, i] += spring
            force[j, j] += spring
            force[i, j] -= spring * np.exp(1j * phase * step)
            force[j, i] -= spring * np.exp(-1j * phase * step)
    root = np.sqrt(np.asarray(masses))
    values = np.linalg.eigvalsh(force / np.outer(root, root))
    return np.sqrt(np.clip(values, 0, None)) / to_rad


def bond_types(stacking):
    """+1 for a staggered axial bond, -1 for an eclipsed one."""
    site = ["ABC".index(letter) for letter in stacking]
    n = len(site)
    turn = [(site[(i + 1) % n] - site[i]) % 3 for i in range(n)]
    return np.array([1 if turn[i] == turn[(i + 1) % n] else -1
                     for i in range(n)])


# Equal springs: folding of the four-bilayer cell
k1 = mass * (edge * to_rad) ** 2 / 4
four = np.full(4, mass)
equal = np.full(4, k1)
simple = modes(four, equal)
half = edge / np.sqrt(2)
assert np.allclose(simple, [0, half, half, edge], atol=1e-3)
for x in (0.1, 0.3, 0.45):
    lowest = modes([mass], [k1], phase=pi * x)[0]
    assert abs(lowest - edge * np.sin(pi * x / 2)) < 1e-6

# Stacking decides which bonds alternate; 6H is the contrasting case
bonds = bond_types("ABCB")
assert np.all(bonds == -np.roll(bonds, 1))
bonds_6h = bond_types("ABCACB")
assert not np.all(bonds_6h == -np.roll(bonds_6h, 1))

# Sum rule for alternating nearest-neighbour springs
for d in (0.02, 0.1, 0.4):
    f = modes(four, k1 * (1 + d * bonds))
    assert abs(f[1] ** 2 + f[2] ** 2 - f[3] ** 2) < 1e-5 * edge ** 2
    assert np.allclose(f[1:3], half * np.sqrt([1 - d, 1 + d]), atol=1e-5)
sum_ratio = (low_obs ** 2 + high_obs ** 2) / edge ** 2
rms_obs = np.sqrt((low_obs ** 2 + high_obs ** 2) / 2)

# Fit alternation and second-neighbour stiffness to the doublet
d_fit = (high_obs ** 2 - low_obs ** 2) / edge ** 2
k_fit = (sum_ratio - 1) / 2
near_fit = k1 * (1 + d_fit * bonds)
second_fit = np.full(4, k_fit * k1)
near_only = modes(four, near_fit)
fitted = modes(four, near_fit, second_fit)
assert np.allclose(fitted[1:], [low_obs, high_obs, edge], atol=1e-5)
assert near_only[1] < low_obs and near_only[2] < high_obs
swapped = modes(four, k1 * (1 - d_fit * bonds), second_fit)
assert np.allclose(swapped[1:], fitted[1:], atol=1e-5)

# Unequal second-neighbour springs on the two sublattices widen the doublet
uneven = second_fit * np.array([1.2, 0.8, 1.2, 0.8])
f = modes(four, near_fit, uneven)
assert f[2] - f[1] > fitted[2] - fitted[1]
assert abs(f[1] ** 2 + f[2] ** 2 - 2 * rms_obs ** 2) < 1e-3

# Sound speed: an observable not used in the fit
tiny = 1e-3
v_near = modes(four, equal, phase=tiny)[0] * to_rad * c0 / tiny
v_fit = modes(four, near_fit, second_fit, tiny)[0] * to_rad * c0 / tiny
v_formula = c0 * np.sqrt(k1 * (1 - d_fit ** 2 + 4 * k_fit) / mass)
assert abs(v_fit / v_formula - 1) < 1e-5
density = mass / (np.sqrt(3) / 2 * a_lat ** 2 * c0)
v_elastic = np.sqrt(c44 / density)
assert abs(v_fit - v_elastic) < abs(v_near - v_elastic)

# Flexible bilayers: eight-atom Si-C cell, two kinds of spring
reduced = m_si * m_c / mass
spring_sum = reduced * (optical * to_rad) ** 2
product = (m_si * m_c * edge ** 2 * (optical ** 2 - edge ** 2)
           * to_rad ** 4 / 4)
gap = np.sqrt(spring_sum ** 2 - 4 * product)
inner, outer = (spring_sum + gap) / 2, (spring_sum - gap) / 2
flexible = modes([m_si, m_c] * 4, [inner, outer] * 4)
target = edge ** 2 * (optical ** 2 - edge ** 2) / 2
flex_half = np.sqrt((optical ** 2
                     - np.sqrt(optical ** 4 - 4 * target)) / 2)
assert np.allclose(flexible[1:3], flex_half, atol=1e-4)
assert abs(flexible[3] - edge) < 1e-4
assert abs(flexible[-1] - optical) < 1e-4
assert flexible[1] < half

# Photon wavevector in backscattering along the c axis
q_photon = 4 * pi * index / laser
phase_photon = q_photon * c0
f = modes(four, equal, phase=phase_photon)
split_equal = f[2] - f[1]
split_formula = 2 * half * np.sin(phase_photon / 2)
assert abs(split_equal - split_formula) < 1e-5
f_photon = modes(four, near_fit, second_fit, phase_photon)
split_fit = f_photon[2] - f_photon[1]
split_obs = high_obs - low_obs
assert split_equal < split_obs < split_fit


def show(label, value, digits, unit):
    print(f"{label}: {value:.{digits}f} {unit}")


show("Input zone-edge line", edge, 0, "cm^-1")
show("Input lower doublet line", low_obs, 0, "cm^-1")
show("Input upper doublet line", high_obs, 0, "cm^-1")
show("Rough bilayer spacing", c0 * 1e9, 3, "nm")
show("Rough in-plane lattice constant", a_lat * 1e9, 3, "nm")
show("Bilayer mass per in-plane cell", mass / atomic_mass, 3, "u")
show("Nearest-neighbour spring K1", k1, 2, "N/m")
show("Equal-spring half-zone mode", simple[1], 2, "cm^-1")
show("Prediction minus lower line", simple[1] - low_obs, 2, "cm^-1")
show("Prediction minus upper line", simple[1] - high_obs, 2, "cm^-1")
show("Doublet root-mean-square", rms_obs, 2, "cm^-1")
show("Prediction below doublet rms", 100 * (1 - half / rms_obs), 2, "%")
show("Observed rms/edge ratio", rms_obs / edge, 4, "(no unit)")
show("Equal-spring half/edge ratio", simple[1] / simple[3], 4, "(no unit)")
show("Edge needed to match doublet rms", rms_obs * np.sqrt(2), 2, "cm^-1")
print("4H axial bonds (+1 staggered, -1 eclipsed):", bonds.tolist())
show("Sum of doublet squares", low_obs**2 + high_obs**2, 0, "cm^-2")
show("Edge squared", edge ** 2, 0, "cm^-2")
show("Observed sum-rule ratio", sum_ratio, 4, "(nearest-neighbour rigid chain requires 1)")
show("Fitted alternation |d|", d_fit, 4, "(no unit)")
show("Alternating chain, lower line, K2=0", near_only[1], 2, "cm^-1")
show("Alternating chain, upper line, K2=0", near_only[2], 2, "cm^-1")
show("Fitted ratio k=K2/K1", k_fit, 4, "(no unit)")
show("Fitted second-neighbour spring K2", k_fit * k1, 2, "N/m")
show("Fitted chain, lower line", fitted[1], 2, "cm^-1")
show("Fitted chain, upper line", fitted[2], 2, "cm^-1")
show("Fitted chain, edge line", fitted[3], 2, "cm^-1")
show("Sound speed, equal springs", v_near / 1e3, 2, "km/s")
show("Sound speed, fitted chain", v_fit / 1e3, 2, "km/s")
show("Rough input C44", c44 / 1e9, 0, "GPa")
show("Density from lattice", density / 1e3, 2, "g/cm^3")
show("Sound speed from rough C44", v_elastic / 1e3, 2, "km/s")
show("Rough transverse optical line", optical, 0, "cm^-1")
show("Flexible chain intra-bilayer spring", inner, 1, "N/m")
show("Flexible chain inter-bilayer spring", outer, 1, "N/m")
show("Flexible chain half-zone mode", flexible[1], 2, "cm^-1")
show("Shift due to flexibility", flexible[1] - half, 2, "cm^-1")
show("Rough refractive index", index, 1, "(no unit)")
show("Laser wavelength", laser * 1e9, 0, "nm")
show("Photon wavevector transfer", q_photon * 1e-9, 4, "nm^-1")
show("Transfer as reduced x", phase_photon / pi, 5, "(no unit)")
show("Equal-spring splitting at this q", split_equal, 2, "cm^-1")
show("Observed splitting", split_obs, 2, "cm^-1")
show("Fitted-chain splitting at this q", split_fit, 2, "cm^-1")
print("no test failed")
```

It prints:

```
Input zone-edge line: 266 cm^-1
Input lower doublet line: 196 cm^-1
Input upper doublet line: 204 cm^-1
Rough bilayer spacing: 0.252 nm
Rough in-plane lattice constant: 0.308 nm
Bilayer mass per in-plane cell: 40.097 u
Nearest-neighbour spring K1: 41.79 N/m
Equal-spring half-zone mode: 188.09 cm^-1
Prediction minus lower line: -7.91 cm^-1
Prediction minus upper line: -15.91 cm^-1
Doublet root-mean-square: 200.04 cm^-1
Prediction below doublet rms: 5.97 %
Observed rms/edge ratio: 0.7520 (no unit)
Equal-spring half/edge ratio: 0.7071 (no unit)
Edge needed to match doublet rms: 282.90 cm^-1
4H axial bonds (+1 staggered, -1 eclipsed): [1, -1, 1, -1]
Sum of doublet squares: 80032 cm^-2
Edge squared: 70756 cm^-2
Observed sum-rule ratio: 1.1311 (nearest-neighbour rigid chain requires 1)
Fitted alternation |d|: 0.0452 (no unit)
Alternating chain, lower line, K2=0: 183.79 cm^-1
Alternating chain, upper line, K2=0: 192.30 cm^-1
Fitted ratio k=K2/K1: 0.0655 (no unit)
Fitted second-neighbour spring K2: 2.74 N/m
Fitted chain, lower line: 196.00 cm^-1
Fitted chain, upper line: 204.00 cm^-1
Fitted chain, edge line: 266.00 cm^-1
Sound speed, equal springs: 6.31 km/s
Sound speed, fitted chain: 7.09 km/s
Rough input C44: 160 GPa
Density from lattice: 3.22 g/cm^3
Sound speed from rough C44: 7.05 km/s
Rough transverse optical line: 796 cm^-1
Flexible chain intra-bilayer spring: 271.1 N/m
Flexible chain inter-bilayer spring: 43.0 N/m
Flexible chain half-zone mode: 182.11 cm^-1
Shift due to flexibility: -5.98 cm^-1
Rough refractive index: 2.7 (no unit)
Laser wavelength: 532 nm
Photon wavevector transfer: 0.0638 nm^-1
Transfer as reduced x: 0.00512 (no unit)
Equal-spring splitting at this q: 3.02 cm^-1
Observed splitting: 8.00 cm^-1
Fitted-chain splitting at this q: 8.49 cm^-1
no test failed
```
